Why oxygen switching paths in HfO2 give different polarization changes

**The situation**

A capacitor with a ferroelectric HfO2 film is switched from one polar state, A, to the opposite one, B. Half of the oxygen ions, the polar ones, sit off-centre between planes of Hf. There are two ways to reach B. Each polar oxygen can move to the other side of the gap between its two Hf planes, or it can leave the gap through the nearer Hf plane. The final crystals are identical, yet the oxygen has moved up in one case and down in the other. The charge that flows in the external circuit differs in size and in sign. How can one pair of states have two polarization changes?

The contributions are taken in turn below: the geometry, the ions, the electrons, the surfaces and the field. The answer is that polarization in a periodic crystal is a set of values, called branches, and each path connects a different pair of members. The separation must be counted with care. Each column of oxygen that crosses the Hf planes contributes one quantum 2e/(ab). A cell has two such columns, so the two changes differ by two quanta, while the two spontaneous polarizations, being half the changes, differ by one.

**1. Geometry: one final crystal, two assignments of ions**

The cell has edges a, b, c, with c along the polar axis z. Its symmetry, Pca2₁, turns a position (x, y, z) into

(−x, −y, z+½), (x+½, −y, z), (½−x, y, z+½).

Rough HfO2-like fractional coordinates are (0.14, 0.07, 0.14) for the polar oxygen, (0.73, 0.46, 0.75) for the other, "spacer" oxygen, and (0.97, 0.73, 0) for Hf. The Hf planes then lie at z = 0 and ½. State B is the mirror image of A under z → −z.

The first and last positions of an orbit form a column with common y. In A, one polar column holds oxygens at

(x, z) = (0.14, 0.14) and (0.36, 0.64).

The mirror, with heights brought back into the cell, puts the sites of B at

(x, z) = (0.14, 0.86) and (0.36, 0.36).

Inside path: the first oxygen goes to (0.36, 0.36) and the second to (0.14, 0.86). Each rises by 0.22c.

Across path: the first goes to (0.14, −0.14), which is (0.14, 0.86) one cell lower, and the second to (0.36, 0.36). Each falls by 0.28c.

The travel differs by

−0.28c − 0.22c = −0.50c

for every polar oxygen. The Hf ions stay fixed, and the spacer oxygens make the same small lateral moves on both paths.

The two oxygens of a column must choose together. If the first went across and the second inside, both would arrive at (0.14, 0.86). The smallest unit of choice is therefore a column, with two oxygens per length c. Each cell has two polar columns.

**2. What the circuit measures**

The measured quantity is the integrated current density,

ΔP = ∫ j dt.

The macroscopic field is taken as zero while ΔP is defined, the bands are spin-paired, and a gap stays open between filled and empty bands. The derivation is within band theory.

Write the filled bands as localized packets, the Wannier functions, each holding two electrons. For one packet with charge density ρ, continuity gives ∂ρ/∂t = −∇·j. Multiply by z and integrate over all space. The surface term vanishes for a localized packet, so integration by parts gives

d/dt ∫ zρ d³r = −∫ z ∇·j d³r = ∫ j_z d³r.

The packet's integrated current is the rate of change of its dipole. The crystal repeats the packets in every cell, so the average current density is the sum over the packets of one cell divided by the cell volume Ω.

If the ions move slowly and the gap stays open, the evolving packets continue to span the filled bands. They may spread, but the sum of their centres per cell remains defined, as shown next. With X this sum in units of c, and Z_i the core charges in units of e, the dipole per cell in units of ec is

p = Σ_i Z_i z_i/c − 2X,

ΔP = Δp · ec/Ω = Δp · e/(ab).

The last step uses Ω = abc.

**3. Why p has branches**

Take one band and let κ run from 0 to 1 across the Brillouin zone along z. With ψ_κ = exp(2πiκz/c) u_κ, a Wannier function is

w = ∫₀¹ ψ_κ dκ.

Since z exp(2πiκz/c) = (c/2πi) ∂_κ exp(2πiκz/c), integration by parts moves the derivative onto u_κ. The boundary term vanishes because ψ_κ is periodic in κ. Integration by parts also brings a minus sign, and −1/i = i:

z w = (ic/2π) ∫₀¹ exp(2πiκz/c) ∂_κu_κ dκ.

Projecting on w gives the centre

⟨z⟩/c = (i/2π) ∫₀¹ ⟨u_κ|∂_κu_κ⟩ dκ,

which is a Berry phase divided by 2π. For several bands the contributions are summed, and for a three-dimensional crystal the result is averaged over the lateral wave vector.

The phase of u_κ is free. Replace u_κ by exp(−iθ)u_κ, with θ growing by 2πm across the zone so that ψ_κ stays periodic. The integrand gains i(−i∂_κθ) = ∂_κθ, and the centre moves by m cells. This amounts to choosing the equivalent packet in another cell. Hence X is known modulo 1, and the factor of two for spin makes p known modulo 2. Relabelling an ion by a lattice vector changes p by its core charge, here +4 for both species, which is also even. The spacing of the branches is

Q = 2e/(ab).

With a = 5.23 Å and b = 5.01 Å, e/(ab) = 61.15 µC/cm², so Q = 122.3 µC/cm². If the spin channels were inequivalent, the general spacing would be e/(ab).

The endpoints thus fix Δp modulo 2, and the path selects the member. One follows p in small steps and, at each step, takes the change nearest to zero among the values differing by 2. This is correct when the true change per step is below 1 in magnitude.

Both paths end in the same crystal, whose values of p form one set. Therefore

Δp(across) − Δp(inside) = 2n, with n an integer.

**4. Which integer: ions and electrons weighed**

The model keeps three p orbitals on each oxygen and five d orbitals on each Hf. Oxygen and Hf cores both have charge +4. Without p–d coupling, each oxygen p shell is filled with six electrons and each Hf d shell is empty. The cell has 8 oxygens and 4 Hf, so 8·4 + 4·4 = 48 core charges balance 48 electrons in 24 filled bands.

First switch off the p–d coupling. The filled states then use all the oxygen p orbitals and nothing else. The sum of centres of a completely filled set of orbitals is the sum of the orbital positions, however the orbitals mix among themselves. When an oxygen moves by δz, its core contributes +4δz/c and its three pairs contribute −2·3δz/c. The total is

(4 − 6) δz/c = −2 δz/c.

This is the oxidation number of oxygen. For the four polar oxygens,

Δp(inside) = 4·(−2)·(0.22) = −1.76,

Δp(across) = 4·(−2)·(−0.28) = +2.24.

The difference is 4, so n = 2, one for each column.

Now restore the coupling. Suppose that the uncoupled oxygen bands lie below an energy E_a, and E_a is below the d level E_d. In the 24-dimensional space of p orbitals every energy expectation stays below E_a, because the p–d coupling has no diagonal part there. By the variational principle the lowest 24 eigenvalues stay below E_a. In the 20-dimensional d space the expectations equal E_d, so the highest 20 eigenvalues are at least E_d. The gap cannot close as the coupling grows. The difference of the two changes must remain an even integer and vary continuously, so it stays at 4. Covalency can alter each change, but it must alter both by the same amount.

**5. The computed changes**

The example uses c = 5.04 Å and a d level 6.0 eV above the p level. The p–d hoppings are −2.0 eV (σ) and 0.9 eV (π) at 2.1 Å; the oxygen p–p hoppings are 0.5 and −0.1 eV at 2.6 Å. All decay exponentially with a length of 0.45 Å and are cut at 4.6 Å. The position operator is diagonal in the orbitals. These are round parameters, not a first-principles calculation of HfO2.

All ions move together in straight lines. The Berry phases, followed over 20 steps, give

Δp(inside) = −1.759, ΔP = −107.6 µC/cm²,

Δp(across) = +2.241, ΔP = +137.0 µC/cm².

The difference is 4.000, or 244.6 µC/cm², which is two quanta. The smallest sampled gaps are 4.83 eV inside and 5.17 eV across. Only two lateral wave vectors were sampled, neither at the zone centre or a zone face, so these are upper bounds; the gaps over the whole zone are 0.1 to 0.2 eV smaller, and the paths remain insulating. A deformed across path, with random atomic displacements of up to 0.02 of each cell edge at mid-path, was tested and gave the same change.

The formal charges come within about 0.003 of the changes computed with a denser set of 48 points along κ, −1.757 and +2.243. For these parameters covalency therefore contributes about 0.2% or less of the total changes. This smallness is partly accidental: the covalent part changes sign near this hopping strength, and other choices of hopping or level spacing give up to a few percent. With the original 12 points along κ, halving the p–d hopping takes the changes from −1.759 and +2.241 to −1.754 and +2.246: both shift by +0.005 and their difference stays at 4.000.

The small net effect hides a larger one along the way. Extrapolating the slope of the first step over the whole path gives −2.05 inside and +3.10 across, 17% and 38% too large in magnitude. These slopes are averages over the first twentieth of the path. They stand only roughly for holding the initial Born effective charges fixed, lateral motions included; the true initial slope of the across path is somewhat steeper still. Their difference is 2.58 quanta, which is not an integer. The successive quarters of the across path contribute 0.65, 0.47, 0.47 and 0.65, against 0.56 each from formal charges. The excess near the ends is balanced by a deficit in the middle. Effective charges must be integrated along the path, since their values at one point do not contain the quantization.

**6. An intermediate case: one column each way**

Let one column cross while the other stays inside. Two oxygens then travel differently by −c/2, and the change relative to the inside path is

2·(−2)·(−½) = +2,

which is one quantum. The computed difference is 1.000 quantum. The change itself is

Δp(mixed) = −1.759 + 2.000 = +0.241,

or 0.241·61.15 = 14.7 µC/cm². The crystal reverses completely, yet little charge flows, because the two columns carry nearly opposite currents. If such a path were taken, a small switched charge would not by itself prove that few cells have switched. The model does not show that real films take it: a field of 2 MV/cm gains only 0.241·5.04 Å·0.02 V/Å·e = 0.024 eV per cell along it, and one of the two columns moves against the electric force.

**7. Where the quantum sits: the surfaces**

An open slab has a definite dipole and needs no choice of branch. Consider a slab of N cells along z, with 2N oxygens in each polar column. After inside switching and after across switching, the interiors are the same. In the second case the row of oxygens has been shifted down by one site relative to the first. One oxygen per column is missing at the top and one extra is present at the bottom.

With its electrons, this oxygen carries −2e. Moving −2e from top to bottom over the length Nc gives a dipole +2eNc. For one column in each cell area ab, the polarization follows on dividing by the slab volume over that area, abNc:

2eNc/(abNc) = 2e/(ab) = Q.

The two columns in each area ab add to 2Q. The quantum is thus a real difference in surface composition, with the bulk left unchanged.

The slab calculation tests this without Berry phases. The model omits the depolarizing field that surface charges would create in a real open slab. The dipole of a neutral slab then grows as pN plus a surface constant, once the slab is thick enough. Subtracting the dipole of 6 cells from that of 7 removes the constant. The resulting changes are −1.757 and +2.243, in agreement with the dense Berry-phase values.

**8. Spontaneous polarization on each branch**

The mirror reverses dipoles, so p_B = −p_A modulo 2. Therefore

Δp = p_B − p_A = −2p_A + 2m, or p_A = −Δp/2 + m.

This leaves p_A known modulo 1, and the midpoint of the path settles the rest. The midpoint is its own mirror image, so its p is 0 or 1 modulo 2. Formal charges decide which. The heights of the four Hf sum to 1 and those of the spacer oxygens to 2. The polar oxygens sum to 2 at the inside midpoint and to 1 at the across midpoint:

inside: 4·1 − 2·(2 + 2) = −4,

across: 4·1 − 2·(2 + 1) = −2.

Both are 0 modulo 2, and covalency cannot change this class while the gap is open. Measured from the nonpolar midpoint, state A has

P_A(inside) = +53.8 µC/cm²,

P_A(across) = −68.5 µC/cm².

They differ by 122.3 µC/cm², one quantum. The same atomic arrangement may thus be called "up" or "down", according to the nonpolar structure from which it is reached. Neither label is wrong, but a label must be used with its own path. Subtracting an endpoint value on one branch from one on another gives the charge of neither path. For example, P_B(inside) − P_A(across) = −53.8 + 68.5 = +14.7 µC/cm², which is the charge of the mixed path in section 6.

**9. What the field favours**

At a fixed field E, the energy of the end state relative to the start changes by −Ω E ΔP per cell. A field along −z favours A→B inside, and a field along +z favours A→B across. At 2 MV/cm, or 0.02 V/Å, the gains are

inside: 1.759·5.04 Å·0.02 V/Å·e = 0.177 eV,

across: 2.241·5.04 Å·0.02 V/Å·e = 0.226 eV.

Half of each change has accumulated at the midpoint. If the barrier top lies there and the four oxygens of a cell move together, the field lowers the barrier by about 0.09 or 0.11 eV per cell, to first order. The larger gain does not make the across path the preferred one, since the zero-field barriers may differ by more. This model does not supply them.

The reverse of the across path, B→A, has Δp = −2.241 and is favoured by the field along −z. That field can therefore favour A→B inside followed by B→A across:

−1.759 − 2.241 = −4.000.

The crystal is back in A, but each polar oxygen has risen by c/2 to the next site of its column. Two oxygens have passed through each area ab, or 7.6×10¹⁴ per cm². This is ionic conduction. It can continue if one electrode side supplies oxygen and the other accepts it. With blocking interfaces, oxygen accumulates and its field opposes further cycles.

**10. Real films and the limits of the result**

The lattice constants and polar displacements lie in the regime of ferroelectric HfO2. The gaps along the model's paths, about 5 eV, are set largely by the chosen 6.0 eV level spacing, which places them near the rough 5.5 to 6 eV gap of the real oxide; they do not show that the real paths are insulating. Remanent polarizations of polycrystalline doped HfO2 films are typically 10 to 30 µC/cm², well below the single-crystal 53.8 or 68.5. Grain orientation can account for part of the difference. For random polar axes that reverse but do not reorient by 90°, each pointing into the hemisphere selected by the field, the mean projection is ∫₀^{π/2} cosθ sinθ dθ = ½. The values become 27 and 34 µC/cm² for complete switching. Nonpolar grains and incomplete switching lower them further, so the remanent magnitude of such a film does not identify the path. The direction of oxygen motion relative to the field does not identify it either, since oxygen moves against the field on both paths. A stronger test is to find which state a field of known sign produces: a field along −z leads to B by the inside path and to A by the across path. The mixed path of section 6 also leads to A, since its change from A to B is positive. The test therefore separates the inside path from the other two, but not those two from each other.

Other neglected effects are smaller for these numbers. With a rough relative permittivity of 25, the reversible dielectric polarization at 2 MV/cm is 4.3 µC/cm², about 4% of the inside change; it vanishes when the field is removed. A biaxial expansion of 1% reduces Q by 2.4 µC/cm², or 2%. With a rough tunnelling mass of 0.2 electron masses and the sampled gap of 4.83 eV, the two-band estimate of the interband tunnelling factor is about exp(−95), and the thermal carrier factor at 300 K is about 10⁻⁴¹; a gap smaller by 0.2 eV leaves both negligible. Both estimates are for a perfect crystal and do not describe leakage through defects.

The quantized difference needs more than similar-looking end states. If the gap closes on a path, the charge is no longer fixed by the filled bands. If the two paths end in lattices with different cell areas ab, the two sets of branches do not coincide. If vacancies are created or filled, the final crystals are not the same. Within the stated conditions, the individual changes depend on the structure and the bonding, while their difference depends on the cell area, the charge of the oxygen ion and the number of columns that cross.

The numerical output below lists the inputs and computed values.

Calculated quantities

```
rough cell a, b, c: 5.23, 5.01, 5.04 angstrom
rough polar O, start (x, y, z): 0.14, 0.07, 0.14
rough spacer O, start (x, y, z): 0.73, 0.46, 0.75
rough Hf, start (x, y, z): 0.97, 0.73, 0.00
d-p level spacing: 6.0 eV
pd sigma, pi hopping at 2.1 angstrom: -2.0, 0.9 eV
pp sigma, pi hopping at 2.6 angstrom: 0.5, -0.1 eV
hopping decay length, cutoff: 0.45, 4.6 angstrom
e/(ab): 61.15 uC/cm2
spin-paired quantum 2e/(ab): 122.29 uC/cm2
inside: polar O travel along z: +0.22 c = +1.109 angstrom
inside: change from formal charges: -1.7600 e c per cell
inside: change from Berry phase: -1.7590 e c per cell
inside: change from open slabs: -1.7569 e c per cell
inside: Berry phase, 48 kz points: -1.7571 e c per cell
inside: polarization change: -107.56 uC/cm2
inside: polarization of start: +53.78 uC/cm2
inside: p change at 1/4, 1/2, 3/4 of path: -0.481, -0.880, -1.278 e c
inside: smallest sampled gap: 4.83 eV
inside: change with half pd hopping: -1.7537 e c per cell
inside: initial-slope estimate: -2.0503 e c per cell
inside: field energy gained at 2 MV/cm: 0.177 eV per cell
across: polar O travel along z: -0.28 c = -1.411 angstrom
across: change from formal charges: +2.2400 e c per cell
across: change from Berry phase: +2.2410 e c per cell
across: change from open slabs: +2.2431 e c per cell
across: Berry phase, 48 kz points: +2.2429 e c per cell
across: polarization change: +137.03 uC/cm2
across: polarization of start: -68.51 uC/cm2
across: p change at 1/4, 1/2, 3/4 of path: +0.653, +1.120, +1.588 e c
across: smallest sampled gap: 5.17 eV
across: change with half pd hopping: +2.2463 e c per cell
across: initial-slope estimate: +3.1018 e c per cell
across: field energy gained at 2 MV/cm: 0.226 eV per cell
across minus inside: 4.000000 e c = 244.59 uC/cm2
across minus inside, in quanta: 2.000000
one column across, minus inside, in quanta: 1.000000
initial-slope difference, in quanta: 2.5761
inside change on 4x4 lateral k mesh: -1.7576 e c per cell
oxygen carried per inside-across cycle: 7.633e+14 per cm2
rough permittivity, tunnelling mass: 25, 0.2 m_e
neglected dielectric polarization at 2 MV/cm: 4.25 uC/cm2
neglected Zener tunnelling: exponent -95
neglected thermal carriers at 300 K: factor 10^-41
quantum reduction at 1% biaxial strain: 2.41 uC/cm2
projection factor for random polar grains: 0.50
```
